\section*{Kinetic Bohm criterion: what responds, and by how much?}

\textbf{Model.} A plane, low-pressure nitrogen plasma has Boltzmann electrons with an assumed $kT_e=$ 3 eV. Its ions are N$_2^+$ with $M=$ 28.01 amu. They are born at rest at a uniform rate $S$ per volume and fall to the wall without collisions. The Debye length is vanishingly small compared with the centre-to-edge distance $L$, and the sheath contains no ionisation. Speeds $v>0$ point to the wall, averages are over the ion density at the sheath edge, and $c_s=\sqrt{kT_e/M}$.

\textbf{Question.} How do the edge averages $\langle v^{-2}\rangle$ and $\langle v^2\rangle$ respond to each change alone?
\begin{enumerate}
\item $kT_e$ rises to 4 eV, and the plasma reaches its new steady state.
\item Ionisation becomes proportional to the electron density, $S\propto n_e$.
\item A fraction $\delta=$ 2 \% of the edge ions, taken evenly from all speeds, is replaced by ions of speed $u=$ 0.2 $c_s$.
\end{enumerate}

\subsection*{The result to use}

Let $\phi_s$ be the edge potential and $n$ the edge density. Energy and flux conservation give, in the sheath,
\begin{equation}
n_i(\phi)=\int_0^\infty \frac{f(v)\,v\,dv}{\sqrt{v^2+2e(\phi_s-\phi)/M}},\qquad
\left.\frac{dn_i}{d\phi}\right|_{\phi_s}=\frac{en}{M}\langle v^{-2}\rangle .
\end{equation}
For the potential to fall monotonically from a neutral, field-free edge, the charge just inside must not be negative. Hence $dn_i/d\phi\le dn_e/d\phi$ there. With Boltzmann electrons and the Cauchy--Schwarz inequality $1\le\langle v^2\rangle\langle v^{-2}\rangle$,
\begin{equation}
c_s^2\langle v^{-2}\rangle\le 1
\quad\Rightarrow\quad \langle v^2\rangle\ge c_s^2 .
\end{equation}

For the Tonks--Langmuir ions, let $\eta=-e\phi/kT_e$, with $\phi=0$ and density $n_0$ at the centre. Define $g$ by $S\,dx/d\eta=\sqrt2\,n_0c_s\,g(\eta)$. Quasineutrality and its Abel inversion read
\begin{equation}
\int_0^\eta\frac{g(\eta')\,d\eta'}{\sqrt{\eta-\eta'}}=e^{-\eta},\qquad
g=\frac1\pi\left[\frac1{\sqrt\eta}-2D(\sqrt\eta)\right],
\end{equation}
where $D(y)=e^{-y^2}\int_0^y e^{t^2}dt$. The quasineutral solution ends where $g=0$, at $\eta_s=$ 0.854. Differentiating the integral equation there gives the first average; integrating it from 0 to $\eta_s$ gives the second:
\begin{equation}
c_s^2\langle v^{-2}\rangle=1,\qquad
\langle v^2\rangle=c_s^2\left(e^{\eta_s}-1\right).
\end{equation}
The criterion is met with equality, so there is no margin.

\subsection*{1. Hotter electrons}

\textbf{Reasoning.} The old distribution would break the new, lower limit $M/kT_e$. The ions must enter faster.

\textbf{Calculation.} $\langle v^{-2}\rangle$ falls by a factor 0.750. The rms speed rises from 3.73 to 4.31 km/s.

\subsection*{2. Ionisation follows the electrons}

\textbf{Reasoning.} $g$ does not contain $S$, so neither average changes. Positions do: $S$ now weakens towards the edge, so the outer potential intervals take up more of the length.

\textbf{Calculation.} From the definition of $g$,
\begin{equation}
\frac{x(\eta)}{L}=\frac{\int_0^{\eta}(g/S)\,d\eta'}{\int_0^{\eta_s}(g/S)\,d\eta'} .
\end{equation}
The point $\eta=\eta_s/2$ moves inwards from $x/L=$ 0.916 to 0.875.

\subsection*{3. A few slow ions}

\textbf{Reasoning.} Slow ions weigh heavily in $\langle v^{-2}\rangle$ and little in $\langle v^2\rangle$. Without margin, any $\delta>0$ with $u<c_s$ breaks the criterion.

\textbf{Calculation.}
\begin{equation}
c_s^2\langle v^{-2}\rangle=1-\delta+\delta\,\frac{c_s^2}{u^2},\qquad
\frac{\langle v^2\rangle}{c_s^2}=(1-\delta)\left(e^{\eta_s}-1\right)+\delta\,\frac{u^2}{c_s^2}.
\end{equation}
The first rises from 1 to 1.48; the second falls from 1.35 to 1.32. The condition $\langle v^2\rangle\ge c_s^2$ still holds, yet this distribution cannot enter the assumed sheath: the mean-square condition is necessary, not sufficient.